# Hahn-Echo Envelope Modulation of an NV Centre by One Carbon-13 Spin

A nitrogen-vacancy (NV) centre in diamond carries an electron spin that can be prepared in a superposition of two levels. A static shift of the level spacing turns the phase of this superposition, and a Hahn echo undoes the turn: a $\pi$ pulse exchanges the levels halfway, so that both parts of the state collect the same total phase. A nearby carbon-13 nucleus is not a static shift. It precesses, and the field it precesses about depends on the electron level. The echo then rises and falls as the pulse spacing is varied. The question is how large this modulation is, and for which directions of the hyperfine field it disappears.

## Setting and assumptions

Atomic units are used in the algebra: $\hbar=1$, $\mu_B=1/2$, $\mu_N=1/(2m_p)$, and $\mu_0/4\pi=\alpha^2$, with $\alpha$ the fine-structure constant and $m_p$ the proton mass in electron masses. The $z$ axis is the NV axis. The electron has $S=1$ and the nucleus $I=1/2$:

$$H=DS_z^2+g\mu_B\mathbf B\cdot\mathbf S-g_n\mu_N\mathbf B\cdot\mathbf I+\sum_{ij}S_iA_{ij}I_j .$$

The assumptions are:

1. $\mathbf B$ lies along $z$, and $g\mu_BB<D$, away from the crossing of the levels $m=0$ and $m=-1$.
2. The hyperfine energies are small compared with the electron gaps $D\pm g\mu_BB$.
3. The sequence $\pi/2-\tau-\pi-\tau-\pi/2$ acts on $m=0$ and $m=-1$ with instantaneous, perfect pulses. The total free time is $2\tau$.
4. The electron starts in $m=0$, uncorrelated with the nucleus, and nothing else relaxes the spins.

**Hyperfine tensor.** Treat the electron as a point dipole $\boldsymbol\mu_e=-g\mu_B\mathbf S$ at the vacancy. At the nuclear position $\mathbf r$ its field is $\mathbf B_e=\alpha^2\nabla(\boldsymbol\mu_e\cdot\nabla r^{-1})$. The energy of the nuclear moment $g_n\mu_N\mathbf I$ in this field is

$$-g_n\mu_N\mathbf I\cdot\mathbf B_e=\alpha^2g\mu_Bg_n\mu_N\sum_{ij}S_i\,(\partial_i\partial_jr^{-1})\,I_j ,$$

where the two minus signs have cancelled. Since $\partial_jr^{-1}=-x_j/r^3$, a second derivative gives $\partial_i\partial_jr^{-1}=3x_ix_j/r^5-\delta_{ij}/r^3$. Hence

$$A_{ij}=\frac{K}{r^3}(3\hat r_i\hat r_j-\delta_{ij}),\qquad K=\frac{\alpha^2gg_n}{4m_p}.$$

The theorem below does not need this form; the geometry and the example do.

**Secular reduction.** The operators $S_x$ and $S_y$ change $m$ by one, at an energy cost of order $D$. Their hyperfine terms mix levels with amplitude of order $A/D$ and shift energies by order $A^2/D$; to leading order they are dropped. What remains is $S_z\,\mathbf a\cdot\mathbf I$ with the hyperfine vector $\mathbf a=(A_{zx},A_{zy},A_{zz})$. Within level $m$ the Hamiltonian is an electron energy $\epsilon_m$ plus $(\mathbf h_0+m\mathbf a)\cdot\mathbf I$. The two nuclear fields, expressed as energies, are

$$\mathbf h_0=-g_n\mu_N\mathbf B\ \ (m=0),\qquad \mathbf h_1=\mathbf h_0-\mathbf a\ \ (m=-1).$$

Write $h_j=|\mathbf h_j|$ and $U_j=e^{-i\mathbf h_j\cdot\mathbf I\tau}$.

## Theorem

Under these assumptions, in the secular model, the final population of $m=0$ is $P=(1+E)/2$ with

$$E(\tau)=1-2k\sin^2\frac{h_0\tau}{2}\sin^2\frac{h_1\tau}{2},\qquad k=\frac{|\mathbf h_0\times\mathbf a|^2}{h_0^2h_1^2},$$

for any initial nuclear state. Moreover, $E(\tau)=1$ for all $\tau$ if and only if $\mathbf h_0\times\mathbf a=0$: the hyperfine vector is parallel or antiparallel to the applied field, or one of the two is zero. If $h_0$ or $h_1$ is zero, the formula is read as its limit.

## Lemma 1: the echo as a nuclear overlap

$$E=\mathrm{Re}\,\mathrm{Tr}(\rho W),\qquad W=(U_0U_1)^\dagger U_1U_0,$$

where $\rho$ is the initial nuclear state.

**Proof.** A pulse of angle $\theta$ acts as $\cos(\theta/2)-i\sin(\theta/2)X$, where $X$ exchanges $|0\rangle$ and $|{-1}\rangle$. Start from $|0\rangle\chi$, with $\chi$ a pure nuclear state. After the first pulse and the first interval the state is

$$\tfrac1{\sqrt2}\left(e^{-i\epsilon_0\tau}|0\rangle U_0\chi-ie^{-i\epsilon_{-1}\tau}|{-1}\rangle U_1\chi\right).$$

The $\pi$ pulse multiplies by $-iX$. During the second interval the part now in $|{-1}\rangle$ acquires $e^{-i\epsilon_{-1}\tau}U_1$, and the part now in $|0\rangle$ acquires $e^{-i\epsilon_0\tau}U_0$. Both parts carry the same phase $\varphi=e^{-i(\epsilon_0+\epsilon_{-1})\tau}$:

$$\tfrac{\varphi}{\sqrt2}\left(-i|{-1}\rangle U_1U_0\chi-|0\rangle U_0U_1\chi\right).$$

This is the refocusing of static shifts. In the last pulse, $|0\rangle$ keeps its own amplitude times $1/\sqrt2$ and receives that of $|{-1}\rangle$ times $-i/\sqrt2$. As $(-i)(-i)=-1$, the final amplitude in $|0\rangle$ is $-\frac{\varphi}{2}(U_0U_1+U_1U_0)\chi$. Its squared norm is

$$P=\tfrac14\left(2+2\,\mathrm{Re}\langle\chi|(U_0U_1)^\dagger U_1U_0|\chi\rangle\right)=\tfrac12(1+E).$$

Averaging over the pure states that make up $\rho$ gives the trace. $\square$

The nucleus is driven through the same two rotations in opposite orders. For a pure initial state $\chi$, if the two final nuclear states differ by more than a phase factor, the nucleus holds a record of the electron's path, and the electron coherence is reduced. A phase factor alone turns the coherence without shrinking it, which also lowers $E$. When the two final states coincide again, phase included, the echo is complete.

## Lemma 2: the two orders of rotation

Let $\mathbf n_j=\mathbf h_j/h_j$, $c_j=\cos(h_j\tau/2)$, $s_j=\sin(h_j\tau/2)$. Then

$$\mathrm{Re}\,\mathrm{Tr}(\rho W)=1-2s_0^2s_1^2|\mathbf n_0\times\mathbf n_1|^2 .$$

**Proof.** Since $\mathbf I=\boldsymbol\sigma/2$, we have $U_j=c_j-is_j\mathbf n_j\cdot\boldsymbol\sigma$. The product rule is $(\mathbf u\cdot\boldsymbol\sigma)(\mathbf v\cdot\boldsymbol\sigma)=\mathbf u\cdot\mathbf v+i(\mathbf u\times\mathbf v)\cdot\boldsymbol\sigma$. It gives

$$U_1U_0=p-i(\mathbf v+\mathbf w)\cdot\boldsymbol\sigma,\qquad U_0U_1=p-i(\mathbf v-\mathbf w)\cdot\boldsymbol\sigma,$$

with

$$p=c_0c_1-s_0s_1\mathbf n_0\cdot\mathbf n_1,\quad \mathbf v=c_1s_0\mathbf n_0+c_0s_1\mathbf n_1,\quad \mathbf w=s_0s_1\mathbf n_1\times\mathbf n_0 .$$

Reversing the order changes the sign of the cross product and nothing else. Now multiply:

$$W=[p+i(\mathbf v-\mathbf w)\cdot\boldsymbol\sigma][p-i(\mathbf v+\mathbf w)\cdot\boldsymbol\sigma].$$

The scalar part is $p^2+(\mathbf v-\mathbf w)\cdot(\mathbf v+\mathbf w)=p^2+v^2-w^2$. The terms linear in $p$ add up to $-2ip\,\mathbf w\cdot\boldsymbol\sigma$. The cross product is $(\mathbf v-\mathbf w)\times(\mathbf v+\mathbf w)=2\mathbf v\times\mathbf w$ and contributes $2i(\mathbf v\times\mathbf w)\cdot\boldsymbol\sigma$. Because $\mathbf w$ is perpendicular to $\mathbf v$, unitarity of $U_1U_0$ reads $p^2+v^2+w^2=1$. Therefore

$$W=1-2w^2-2i(p\mathbf w-\mathbf v\times\mathbf w)\cdot\boldsymbol\sigma .$$

The expectation value of $\boldsymbol\sigma$ is real in any state, so the last term is purely imaginary. The real part is $1-2w^2$. $\square$

Nuclear polarisation therefore drops out of this echo signal. It would appear in the other quadrature, read with a final pulse of shifted phase.

## Proof of the theorem

The lemmas give the formula with $k=|\mathbf h_0\times\mathbf h_1|^2/(h_0^2h_1^2)$. As $\mathbf h_0\times\mathbf h_0=0$,

$$\mathbf h_0\times\mathbf h_1=\mathbf h_0\times(\mathbf h_0-\mathbf a)=-\mathbf h_0\times\mathbf a,$$

which is the stated $k$. To include zero fields, write

$$1-E=2|\mathbf h_0\times\mathbf a|^2\left(\frac{s_0}{h_0}\right)^2\left(\frac{s_1}{h_1}\right)^2 .$$

The ratio $s_j/h_j$ tends to $\tau/2$ as $h_j\to0$, so the right side stays finite. If $\mathbf h_0\times\mathbf a=0$, it vanishes at every $\tau$. Conversely, if $\mathbf h_0\times\mathbf a\neq0$, then for small $\tau$

$$1-E\approx2|\mathbf h_0\times\mathbf a|^2\left(\frac{\tau}{2}\right)^4=\frac{|\mathbf h_0\times\mathbf a|^2\tau^4}{8}>0,$$

so the echo is modulated. $\square$

The parallel case has a direct reading. Both nuclear fields then lie on one line, $U_0$ and $U_1$ commute, and the order of the rotations leaves no trace. The nucleus still shifts the electron levels, but the shift is static and the echo removes it.

## Remarks on frequency, geometry and field

**Frequencies.** With $2s_j^2=1-\cos h_j\tau$, the modulation term is $\frac k2(1-\cos h_0\tau)(1-\cos h_1\tau)$. Expanding the product of cosines gives

$$E=1-\frac k2+\frac k2(\cos h_0\tau+\cos h_1\tau)-\frac k4\left[\cos(h_0+h_1)\tau+\cos(h_0-h_1)\tau\right].$$

The signal contains both nuclear frequencies, their sum and their difference.

**Site of the nucleus.** Let $\theta$ be the angle between the NV axis and $\mathbf r$. The dipole tensor gives

$$a_\perp=\frac{3K|\sin\theta\cos\theta|}{r^3},\qquad a_z=\frac{K(3\cos^2\theta-1)}{r^3}.$$

For $\mathbf B$ along $z$, the modulation vanishes when $a_\perp=0$. For a point dipole this happens on the NV axis and in the equatorial plane through the vacancy. The equatorial case does not carry over to a real centre, whose spin is spread over several atoms; the section on the real NV centre gives the size of the effect. At $3\cos^2\theta=1$ the component $a_z$ vanishes, but $a_\perp$ does not, so the modulation survives.

**Strength of the field.** With $\omega=g_n\mu_NB$ and $\mathbf B$ along $+z$, $\mathbf h_1$ has length squared $(\omega+a_z)^2+a_\perp^2$, and

$$k=\frac{a_\perp^2}{a_\perp^2+(\omega+a_z)^2}.$$

For $\omega\gg|\mathbf a|$ this falls as $(a_\perp/\omega)^2$: the applied field dominates both nuclear fields and makes them nearly parallel. For $\omega\to0$ the index $k$ stays finite, but $s_0^2\to0$ at fixed $\tau$, so the modulation vanishes there: its envelope $s_0^2$ takes ever longer to grow. Full depth, $k=1$, occurs at $\omega=-a_z$, which needs $a_z<0$ and $a_\perp\neq0$. There $\mathbf h_1$ is perpendicular to $\mathbf h_0$.

**Several nuclei.** If nuclei do not interact with each other, $W$ is a product of one operator per nucleus. For unpolarised, uncorrelated nuclei each trace is real, so the echo factors multiply.

## Where the parallel rule fails

The theorem belongs to the secular model. Two cases must be separated.

**Field along the NV axis.** Suppose $\mathbf a$ is parallel to $z$ and the tensor is symmetric. Then $z$ is a principal axis, and a half-turn of both spins about $z$ leaves $H$ unchanged. The effective nuclear field in each electron level must therefore lie on $z$, and the parallel condition survives the neglected terms. What remains is the mixing of electron levels, with probability of order $(A/D)^2$.

**Tilted field.** A transverse field $B_x$ gives the electron level $m=0$ a magnetic moment. With $b=g\mu_BB_x\ll D$, and with the axial Zeeman energy neglected beside $D$, first-order perturbation theory gives

$$|0'\rangle\approx|0\rangle-\frac{b}{\sqrt2D}\left(|{+1}\rangle+|{-1}\rangle\right).$$

Each matrix element of $S_x$ between $|0\rangle$ and $|{\pm1}\rangle$ is $1/\sqrt2$, so

$$\langle S_x\rangle_0\approx2\left(-\frac{b}{\sqrt2D}\right)\left(\frac1{\sqrt2}+\frac1{\sqrt2}\right)=-\frac{2b}{D}.$$

To first order in the hyperfine tensor, projecting $H$ on electron level $j$ gives the nuclear field

$$\mathbf h_j=-g_n\mu_N\mathbf B+\langle\mathbf S\rangle_j\cdot\mathbf A .$$

The lemmas hold for any pair of fields, so the echo formula persists with $k=|\mathbf h_0\times\mathbf h_1|^2/(h_0^2h_1^2)$, provided the electron is prepared and read out in the new level $|0'\rangle$ and the pulses connect the new electron levels. The condition for no modulation is now that these two effective fields are parallel. Turning $\mathbf B$ to follow a tilted $\mathbf a$ does not in general achieve this.

## Worked example

Take $D=11870$ neV, $B=10$ mT along the NV axis, $g_n=1.40$, and a nucleus at $r=0.60$ nm and $\theta=45^\circ$, in the $xz$ plane. The dipole constant is $K=0.08196$ neV nm³, so $K/r^3=0.08196/0.216=0.3794$ neV. Then

$$a_x=\tfrac32(0.3794)=0.569\ \text{neV},\qquad a_z=\tfrac12(0.3794)=0.190\ \text{neV}.$$

The nuclear Zeeman energy is $h_0=0.441$ neV, directed along $-z$. Subtracting $\mathbf a$ gives $\mathbf h_1=(-0.569,0,-0.631)$ neV, of length $0.850$ neV. The two modulation frequencies are 106.7 kHz and 205.5 kHz. The index is

$$k=\left(\frac{0.5691}{0.8498}\right)^2=0.4485 .$$

At $\tau=3.0$ µs the squared sines are 0.7133 and 0.8721. Hence

$$E=1-0.8971\times0.7133\times0.8721=0.442,\qquad P=0.721 .$$

A simulation of the pulse sequence on all six levels, with every term of $H$ kept, also gives $E=0.442$. Over $\tau$ up to 40 µs it differs from the secular formula by at most $9\times10^{-5}$.

In the first 10 µs the lowest echo is 0.441, at 2.94 µs, well above the floor $1-2k=0.103$. The floor needs both sines at full size. When $h_0$ first reaches this, at half its period of 9.37 µs, the other field has almost completed its period of 4.87 µs, and its sine is small.

Now vary $\theta$, with $r$ and $\mathbf B$ held fixed, and simulate $\tau$ up to 200 µs in steps of 0.1 µs (finer steps raise the 45° entry to 0.897):

| $\theta$ | $k$ | largest $1-E$ |
|---|---|---|
| 0° | 0 | $8\times10^{-9}$ |
| 30° | 0.225 | 0.449 |
| 45° | 0.449 | 0.896 |
| 60° | 0.669 | 1.338 |
| 90° | 0 | $2\times10^{-8}$ |

The modulation disappears at both parallel sites, up to a residue of the expected order $(A/D)^2$. At 60° the loss exceeds one, so the echo changes sign. This requires $k>1/2$, that is $a_\perp>|\omega+a_z|$; here $a_\perp=0.493$ neV and $\omega+a_z=0.346$ neV.

Next, return to the 45° site and turn the 10 mT field parallel to $\mathbf a$, which is 71.6° from the NV axis. If the transverse electron Zeeman term is dropped along with the other terms in $S_x$ and $S_y$, the secular model predicts no modulation. The six-level simulation, which prepares and reads out the level $|0'\rangle$, gives a loss of up to 0.074 for $\tau$ up to 40 µs. The effective fields give a ceiling $2k=0.087$, which need not be reached in a finite window. With $D$ made 30 times larger and the rest fixed, the largest loss drops to $1.3\times10^{-4}$, which confirms that the finite splitting is the cause.

## The model beside a real NV centre

The splitting and field are roughly those of real experiments at 300 K; the nuclear position is a round choice, not a particular lattice site. One assumption that fails in natural diamond is that there is a single carbon-13 nucleus. With a carbon-13 fraction of 0.011, an average of 1.7 others lie within 0.6 nm of the vacancy. Those farther out multiply the echo at 3 µs by 0.29 on average over their placements; extending the lattice sum from 3 to 4 nm changes this factor by $-0.002$. This is a point-dipole value: sharing the spin among the three carbons beside the vacancy lowers it by about 0.01, to 0.28, and single placements scatter about the mean with a standard deviation of about 0.18. The value 0.442 is thus the factor of one nucleus, not a forecast of the whole signal.

The point dipole is another weakness. The effect of sharing the spin equally among the three carbons beside the vacancy depends on where the nucleus lies. For the 45° site on the nitrogen side of the vacancy, $k$ drops from 0.45 to about 0.3; for its mirror image on the side of the three carbons, it rises to about 0.5. The change is largest at the 90° site of the table. There $\omega+a_z$ is close to zero, so even a small $a_\perp$ turns $\mathbf h_1$ far from the axis: $k$ rises from 0 to between 0.83 and 1, depending on the azimuth, if the three carbons are at their ideal lattice sites. Moving them outward from the vacancy by about 0.01 nm raises the lower end of this range to 0.85. On the NV axis the threefold symmetry keeps $a_\perp=0$, and the modulation still vanishes. Added to the point dipole, a trial contact coupling of $+0.038$ neV, a tenth of $K/r^3$, gives $k=0.42$, and one of $-0.038$ neV gives $k=0.48$; the true contact term is not computed here. A field misaligned by 5° towards the nucleus gives $k=0.39$ and raises both frequencies by about 2%.

Pulses are finite as well. For a drive energy of 40 neV, the $\pi$ pulse lasts 0.052 µs, during which the nucleus turns by up to 0.07 rad. A detuning of 9 neV, a rough value for the centre's own nitrogen nucleus, makes the pulse fail with probability 0.05. Also neglected are the coupling between carbon-13 nuclei, with a phase scale of 0.08 rad over $2\tau$ even for bonded neighbours, and electron relaxation, with a loss near 0.001 for a rough relaxation time of 5000 µs. The numerical output that follows lists the inputs and the main results.

## Calculated quantities

```
Input D = 11870 neV; B = 10.0 mT; g_n = 1.40
Input site: r = 0.60 nm, angle = 45 deg
Input tau = 3.0 us; temperature = 300 K
hbar = 0.65821 neV us
Electron Zeeman energy g mu_B B = 1159.0 neV
Dipole constant K = 0.08196 neV nm^3 (K = 2.0325e-08 a.u.)
Dipole scale K/r^3 = 0.3794 neV
Hyperfine vector a: x 0.5691, y 0.0000, z 0.1897 neV
Field h0: z component -0.4413 neV; size 0.4413 neV
Field h1: x -0.5691, z -0.6311 neV; size 0.8498 neV
Modulation frequencies: 106.7 kHz and 205.5 kHz
Periods in tau: 9.371 us and 4.867 us
Modulation index k = 0.4485; largest possible 1-E = 0.8971
sin^2 factors at tau: 0.7133 (h0), 0.8721 (h1)
E(tau): formula 0.4420, six-level simulation 0.4420
Population of m=0 at tau = 0.7210
Lowest E for tau up to 10 us: 0.4409 at tau = 2.94 us
Fitted amplitudes (constant, h0, h1, sum, difference): 0.7757, 0.2243, 0.2243, -0.1121, -0.1121
Site angle  0 deg: k = 0.0000, simulated max(1-E) = 8e-09
Site angle 30 deg: k = 0.2247, simulated max(1-E) = 0.4489
Site angle 45 deg: k = 0.4485, simulated max(1-E) = 0.8956
Site angle 60 deg: k = 0.6693, simulated max(1-E) = 1.3382
Site angle 90 deg: k = 0.0000, simulated max(1-E) = 2e-08
Tilted B parallel to a: tilt from NV axis = 71.6 deg
  secular max(1-E) = 2.5e-33
  simulated max(1-E) = 0.0736; effective-field 2k = 0.0867
  simulated max(1-E) with D 30 times larger = 1.3e-04
Non-secular terms, B on axis: max change of E to 40 us = 8.8e-05
5 deg misalignment: k = 0.3934, h0 = 0.4514 neV, h1 = 0.8697 neV
  mean electron spin S_x in m=0 level = -0.01718
Spin on three carbons: k = 0.2996, a_x = 0.4371, a_z = 0.2270 neV
Trial contact term 0.0379 neV: k = 0.4199
Input lattice constant 0.357 nm; carbon-13 fraction 0.011
Mean number of other carbon-13 inside 0.6 nm = 1.73
Mean echo factor of carbon-13 outside 0.6 nm at tau = 0.2928
  shift from cutoff 3 nm to 4 nm = -2.1e-03
Nuclear dipolar scale at bond length 0.155 nm = 8.4e-03 neV
  phase scale over 2 tau = 0.077 rad
Input drive 40 neV; nitrogen detuning 9 neV
Pi pulse length = 0.0517 us; nuclear turn in it = 0.067 rad
Pi pulse failure from nitrogen detuning = 0.0497
Input T1 = 5000 us; relaxation loss scale = 1.2e-03
Thermal nuclear polarisation = 8.5e-09
```
